# Phonon-assisted tunnelling emission from a deep centre (Karpus–Perel)

An electric field $F$ raises the thermal emission rate $e_n$ of a deep centre. The electron takes part of its binding energy from the lattice vibrations and leaves through the field-tilted barrier below the band edge. This page derives

$$\frac{e_n(F)}{e_n(0)}=\exp\!\left(\frac{F^2}{F_c^2}\right),\qquad F_c^2=\frac{3m^*\hbar}{q^2\tau_2^3},\qquad \tau_2=\frac{\hbar}{2k_BT}\pm\tau_1 ,$$

with plus for ordinary deep centres and minus for autolocalised ones. Here $q>0$ is the elementary charge, $m^*$ the effective mass and $F>0$ the magnitude of the field.

## 1. Premises and conventions

1. **One mode, two equal parabolas.** The centre couples to one vibration of angular frequency $\omega$. Let $y$ be its coordinate, scaled so that the minimum with the electron bound lies at $y=0$ and the minimum with the electron removed lies at $y=1$. With the free electron at rest at the band edge, the two potentials are
$$U_1(y)=\Delta\varepsilon\,y^2-\varepsilon_T,\qquad U_2(y)=\Delta\varepsilon\,(1-y)^2 .$$
Here $\varepsilon_T>0$ is the thermal ionisation energy and $\Delta\varepsilon>0$ the relaxation energy. The vertical (optical) ionisation energy is $U_2(0)-U_1(0)=\varepsilon_T+\Delta\varepsilon$.
2. **Thermal equilibrium.** Before emission the vibration is in equilibrium at temperature $T$, with mean occupation $n=1/(e^{\hbar\omega/k_BT}-1)$.
3. **Condon approximation.** The electronic matrix element does not depend on $y$, so each emission rate is a vibrational weight times an electronic factor.
4. **Smooth spectrum.** The phonon lines are broadened enough for the number $p$ of absorbed quanta to be treated as continuous.
5. **Electron barrier.** The emptied centre exerts no Coulomb attraction on the electron. The field is uniform, the band is parabolic, and tunnelling is treated in one dimension by the WKB method.
6. **Exponential accuracy.** Exponents are kept and prefactors are dropped.
7. **Shallow tunnelling.** The electron leaves at an energy $\varepsilon$ below the band edge, small enough for the vibrational exponent to be expanded to first order in $\varepsilon$.

The curves cross where $U_1=U_2$, which gives

$$y_c=\frac{1+r}{2},\qquad r=\frac{\varepsilon_T}{\Delta\varepsilon}.$$

A centre is called *ordinary* if $r>1$; its crossing lies beyond the free minimum, $y_c>1$. It is called *autolocalised* if $r<1$; its crossing then lies between the two minima.

## 2. Weight for absorbing $p$ quanta

Let $b$ be the lowering operator of the vibration around the bound minimum, and drop the common zero-point energy. Measured from their own minima, the two vibrational Hamiltonians are

$$H_1=\hbar\omega\,b^\dagger b,\qquad H_2=\hbar\omega\,(b^\dagger+\sqrt S)(b+\sqrt S)=D^\dagger H_1D,$$

$$D=e^{\sqrt S\,(b^\dagger-b)},\qquad S=\frac{\Delta\varepsilon}{\hbar\omega}.$$

The direction of the displacement is a choice of sign for $y$. The value of $S$ follows because the classical energy of $H_2$ at $b=0$ must be $\Delta\varepsilon$.

An initial vibrational state $i$ of energy $E_i$ has probability $P_i$. It passes to a final state $f$ of energy $E_f$ with weight $|\langle f|i\rangle|^2$. The distribution of the released vibrational energy $E_i-E_f$ has the characteristic function

$$G(\phi)=\sum_{i,f}P_i|\langle f|i\rangle|^2e^{i\phi(E_i-E_f)/\hbar\omega}
=\left\langle e^{i\phi H_1/\hbar\omega}D^\dagger e^{-i\phi H_1/\hbar\omega}D\right\rangle .$$

The first three factors together equal $e^A$, and $D=e^B$, with

$$A=-\sqrt S\,(b^\dagger e^{i\phi}-b\,e^{-i\phi}),\qquad B=\sqrt S\,(b^\dagger-b).$$

Their commutator is the number $[A,B]=-2iS\sin\phi$, so $e^Ae^B=e^{A+B}e^{-iS\sin\phi}$. The sum is

$$A+B=\beta b^\dagger-\beta^*b,\qquad \beta=\sqrt S\,(1-e^{i\phi}).$$

For an operator $L$ linear in $b$ and $b^\dagger$, Bloch's theorem gives the thermal average $\langle e^L\rangle=e^{\langle L^2\rangle/2}$. With $\langle(A+B)^2\rangle=-|\beta|^2(2n+1)$ and $|\beta|^2=2S(1-\cos\phi)$,

$$G(\phi)=\exp\!\left[-S(2n+1)+Sn\,e^{i\phi}+S(n+1)e^{-i\phi}\right].$$

The term with $n$ describes absorption of quanta from the vibration, and the term with $n+1$ describes their creation. The weight for a net absorption of $p$ quanta is the Fourier coefficient

$$w_p=\frac1{2\pi}\int_{-\pi}^{\pi}e^{-ip\phi}\,G(\phi)\,d\phi .$$

## 3. Saddle point

For integer $p$ the integrand is analytic and has period $2\pi$. The path can therefore be shifted to $\phi=x-is$ with real $s$, because the contributions of the two vertical sides cancel. Choose $s$ so that the exponent is stationary at $x=0$:

$$p=S\left[n\,e^{s}-(n+1)e^{-s}\right]. \tag{1}$$

With $C=S[n\,e^s+(n+1)e^{-s}]$ the integral becomes

$$w_p=e^{-ps-S(2n+1)}\,\frac1{2\pi}\int_{-\pi}^{\pi}e^{C\cos x}\cos(p\sin x-px)\,dx .$$

The factor $e^{C\cos x}$ has its maximum at $x=0$. To exponential accuracy $w_p\sim e^{\Phi(p)}$, with

$$\Phi(p)=-ps+C-S(2n+1).$$

By premise 4 this expression is used for continuous $p$.

To solve (1), set

$$a=\frac{\hbar\omega}{2k_BT},\qquad s=a+u .$$

Since $n=e^{-a}/(2\sinh a)$ and $n+1=e^{a}/(2\sinh a)$, equation (1) reduces to

$$p=S\,\frac{\sinh u}{\sinh a}\quad\Longrightarrow\quad s=a+\operatorname{arsinh}\!\left(\frac{p}{S}\sinh a\right). \tag{2}$$

The derivative of $\Phi$ follows without differentiating $s$. The partial derivative of $\Phi$ with respect to $s$ is zero by (1), so

$$\frac{d\Phi}{dp}=-s. \tag{3}$$

## 4. The time $\tau_2$ and its sign

If the electron leaves at energy $\varepsilon$ below the band edge, the lattice must supply $\varepsilon_T-\varepsilon$, so $p=(\varepsilon_T-\varepsilon)/\hbar\omega$. Equation (3) then gives $d\Phi/d\varepsilon=s/\hbar\omega$. Define $\tau_2=s/2\omega$, evaluated at $\varepsilon=0$. By premise 7,

$$\Phi(\varepsilon)-\Phi(0)=\frac{2\tau_2\,\varepsilon}{\hbar}. \tag{4}$$

At $\varepsilon=0$ the ratio $p/S$ equals $r$. Equation (2) gives

$$\tau_2=\frac{\hbar}{4k_BT}+\frac1{2\omega}\operatorname{arsinh}(r\sinh a)
=\frac{\hbar}{2k_BT}+\frac{\operatorname{arsinh}(r\sinh a)-a}{2\omega}. \tag{5}$$

Because $\operatorname{arsinh}$ is an increasing function, the last numerator is positive for $r>1$, zero for $r=1$ and negative for $r<1$. With

$$\tau_1=\frac{|\operatorname{arsinh}(r\sinh a)-a|}{2\omega}\ge0,$$

this is

$$\tau_2=\frac{\hbar}{2k_BT}+\tau_1\ \ (\text{ordinary}),\qquad
\tau_2=\frac{\hbar}{2k_BT}-\tau_1\ \ (\text{autolocalised}).$$

**Low-temperature limit.** For $a\to\infty$ at fixed $r$, $\operatorname{arsinh}(r\sinh a)\to a+\ln r$, so

$$\tau_1\to\frac{1}{2\omega}\left|\ln\frac{\varepsilon_T}{\Delta\varepsilon}\right| .$$

This limit has a mechanical meaning. Take a vibration on $U_1$ with total energy zero, which is the energy of the free minimum. Its turning point is $y_t=\sqrt r$. Under the barrier, with the potential inverted, the speed is $\omega\sqrt{y^2-y_t^2}$. The time from $y_t$ to the crossing is

$$\int_{y_t}^{y_c}\frac{dy}{\omega\sqrt{y^2-y_t^2}}=\frac1\omega\operatorname{arcosh}\frac{1+r}{2\sqrt r}=\frac{|\ln r|}{2\omega},$$

because $(1+r)/(2\sqrt r)=\cosh(\tfrac12\ln r)$. The limiting $\tau_1$ is thus the tunnelling time under the bound-state potential.

## 5. Electron tunnelling

Let $z$ be the distance from the centre in the direction of the electric force on the electron. The band edge lies at $-qFz$, and the electron has energy $-\varepsilon$. The barrier $\varepsilon-qFz$ ends at $z=\varepsilon/qF$. The WKB transmission is $e^{-B}$ with

$$B(\varepsilon)=\frac2\hbar\int_0^{\varepsilon/qF}\sqrt{2m^*(\varepsilon-qFz)}\,dz=\frac{4\sqrt{2m^*}\,\varepsilon^{3/2}}{3\hbar qF}. \tag{6}$$

## 6. Optimising over the electron energy

At zero field the electron must reach the band edge or a state above it. Equation (2) gives $s>0$ for $p>0$, so by (3) the weight falls as more quanta are required. The zero-field exponent is therefore $\Phi(\varepsilon=0)$.

In the field, all energies $\varepsilon$ contribute, with weight $e^{\Phi(\varepsilon)-B(\varepsilon)}$. To exponential accuracy their sum is given by its largest term. Relative to zero field, (4) and (6) give the exponent

$$g(\varepsilon)=\frac{2\tau_2\varepsilon}{\hbar}-\frac{4\sqrt{2m^*}\,\varepsilon^{3/2}}{3\hbar qF}.$$

Setting $g'(\varepsilon)=0$ gives

$$\frac{\sqrt{2m^*\varepsilon_m}}{qF}=\tau_2\quad\Longrightarrow\quad \varepsilon_m=\frac{(qF\tau_2)^2}{2m^*}. \tag{7}$$

This is a maximum, since $g''<0$ for $\varepsilon>0$. The left side of the first equation is the electron's own under-barrier time, $\int_0^{\varepsilon_m/qF}dz\,\sqrt{m^*/[2(\varepsilon_m-qFz)]}$. The optimum is where this time equals $\tau_2$.

At the optimum the second term of $g$ is two thirds of the first, so

$$g(\varepsilon_m)=\frac{2\tau_2\varepsilon_m}{3\hbar}=\frac{q^2F^2\tau_2^3}{3m^*\hbar}=\frac{F^2}{F_c^2},
\qquad F_c^2=\frac{3m^*\hbar}{q^2\tau_2^3}.$$

This is the stated law. At equal $T$ and $m^*$, an autolocalised centre has a smaller $\tau_2$ than an ordinary one and hence a larger $F_c$.

**Effect of the linearisation.** Differentiating (3) once more gives $d^2\Phi/d\varepsilon^2=-1/[(\hbar\omega)^2C]$, which is negative. The straight line (4) thus lies above the full $\Phi$, and the linearised exponent $F^2/F_c^2$ is an upper bound on the exponent obtained with the full $\Phi$.

## 7. Numerical illustration: a DX centre in AlGaAs:Te

The DX centre is represented by the autolocalised model above. The conditions are $T=$ 100 K and $F=$ 10⁵ V/cm. All material parameters are assumed, so the results belong to the model:

| Assumed parameter | Value |
|---|---|
| Thermal ionisation energy $\varepsilon_T$ | 0.15 eV |
| Relaxation energy $\Delta\varepsilon$ | 0.7 eV |
| Vibrational quantum $\hbar\omega$ | 30 meV |
| Effective mass $m^*/m_e$ | 0.1 |

**Times.** The ratio $r=$ 0.214 is below 1, so the minus sign applies. With $a=$ 1.74, equation (2) gives $s=$ 2.30. Then

- $\hbar/2k_BT=$ 3.82 × 10⁻¹⁴ s,
- $\tau_1=$ 1.29 × 10⁻¹⁴ s,
- $\tau_2=$ 2.53 × 10⁻¹⁴ s.

The low-temperature expression for $\tau_1$ would give $\tau_2=$ 2.13 × 10⁻¹⁴ s, so the full expression (5) is used here.

**Characteristic field.** The result is $F_c=$ 8.35 × 10⁴ V/cm. With $\tau_1$ set to zero it would be 4.49 × 10⁴ V/cm.

**Enhancement.** The exponent is $F^2/F_c^2=$ 1.44, and

$$\frac{e_n(F)}{e_n(0)}=e^{F^2/F_c^2}=\;$$ 4.20.

The electron leaves at $\varepsilon_m=$ 56.1 meV below the band edge, which is less than $\varepsilon_T$.

**Two checks.**

- *Saddle point.* The weights $w_4$ and $w_6$ lie on either side of $p=\varepsilon_T/\hbar\omega=$ 5.00. Numerical integration gives $\tfrac12\ln(w_4/w_6)=$ 2.33, to be compared with $s=$ 2.30.
- *Linearisation.* Maximising $\Phi(\varepsilon)-\Phi(0)-B(\varepsilon)$ with the full $\Phi$ gives the exponent 1.28 and the enhancement 3.59. Both lie below the linearised values, as the sign of the curvature requires.